**Closed cages and the gel point of trifunctional silanes**

The program tests the result that complete condensation does not guarantee gelation. Here $p$ is the reacted fraction of all sites, $w$ the silicon fraction in intact T8 cages, and $q=(p-w)/(1-w)$ the conversion of the remaining pool. The predicted gel point is $p_c=(1+w)/2$, and above it the gel share is $(1-w)[1-((1-q)/q)^3]$. The program builds graphs of 400,000 silicon atoms, pairs free sites at random and finds the connected molecules. It asserts that cages and a random network can both be fully condensed, with all three sites reacted on every silicon, and that the simulated gel shares and mean size agree with the formulas within stated tolerances. It also asserts that the largest molecule is small just below the predicted gel points and large just above them, including cases with opened cages, small rings and unequal reactivity. For $w=0.60$, the output shows no gel at $p=0.75$ and a gel share of 0.385 at $p=0.90$. Opening two bridges in every cage lowers the gel point from 0.800 to 0.727.

## Check in Python

```python
"""Complete condensation of RSi(OH)3 does not guarantee a gel.

Result under test: if a silicon fraction w is locked in closed T8 cages and
the remaining pool condenses at random, gelation occurs at overall conversion
p_c = (1 + w)/2. The gel share is (1-w)*(1-((1-q)/q)**3), where
q = (p-w)/(1-w) is the pool conversion. For w = 1 there is no gel at p = 1.

p: reacted fraction of all sites; each silicon has three sites.
Formulas are compared with explicit graphs whose vertices are silicon atoms.
"""
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from pyscf.data.elements import MASSES

rng = np.random.default_rng(2718)
CUBE = np.array([(a, a ^ bit) for a in range(8) for bit in (1, 2, 4)
                 if a < (a ^ bit)])
SQUARE = np.array([(0, 1), (1, 2), (2, 3), (3, 0)])
NO_EDGES = np.empty((0, 2), dtype=int)


def copies(unit, size, count, start=0, opened=0):
    """Copies of a small molecule, each with some random bridges opened."""
    edges = start + size * np.arange(count)[:, None, None] + unit[None]
    keep = rng.random((count, len(unit))).argsort(axis=1)[:, opened:]
    return edges[np.arange(count)[:, None], keep].reshape(-1, 2)


def pair_sites(locked, active):
    """Join the listed reacting sites in random pairs."""
    active = rng.permutation(active)
    active = active[:2 * (len(active) // 2)]
    return np.vstack([locked, active.reshape(-1, 2)])


def condense(n, locked, conversion):
    """React free sites at random until the overall conversion is reached."""
    degree = np.bincount(locked.ravel(), minlength=n)
    free = np.repeat(np.arange(n), 3 - degree)
    wanted = int(round(3 * n * conversion)) - 2 * len(locked)
    assert 0 <= wanted <= len(free)
    return pair_sites(locked, rng.permutation(free)[:wanted])


def molecules(n, edges):
    """Molecule label of each silicon, and the molecule sizes."""
    graph = coo_matrix((np.ones(len(edges)), (edges[:, 0], edges[:, 1])),
                       shape=(n, n))
    _, labels = connected_components(graph, directed=False)
    return labels, np.bincount(labels)


def largest_share(n, edges):
    return molecules(n, edges)[1].max() / n


def gel_share(w, p):
    q = (p - w) / (1 - w)
    return 0.0 if q <= 0.5 else (1 - w) * (1 - ((1 - q) / q) ** 3)


def gel_conversion(species):
    """Species: pairs (number per silicon, open sites on the unit)."""
    sites = sum(number * f for number, f in species)
    branches = sum(number * f * (f - 1) for number, f in species)
    return 1 - sites * (1 - sites / branches) / 3


# A single cage: degrees, connectivity and independent rings.
cage_degree = np.bincount(CUBE.ravel(), minlength=8)
cage_conversion = cage_degree.sum() / 24
incidence = np.zeros((8, len(CUBE)))
for column, (a, b) in enumerate(CUBE):
    incidence[a, column], incidence[b, column] = 1, -1
cage_rings = len(CUBE) - np.linalg.matrix_rank(incidence)
assert np.all(cage_degree == 3)
assert len(molecules(8, CUBE)[1]) == 1
assert cage_rings == 8 // 2 + 1

# Two fully condensed samples: all three sites of every silicon have reacted.
n = 400000
all_cages = copies(CUBE, 8, n // 8)
network = condense(n, NO_EDGES, 1.0)
for sample in (all_cages, network):
    assert np.all(np.bincount(sample.ravel(), minlength=n) == 3)
cage_sizes = molecules(n, all_cages)[1]
network_sizes = molecules(n, network)[1]
assert cage_sizes.max() == 8 and network_sizes.max() / n > 0.999
rings_cages = (len(all_cages) - n + len(cage_sizes)) / n
rings_network = (len(network) - n + len(network_sizes)) / n
assert abs(rings_cages - cage_rings / 8) < 1e-12
assert abs(rings_network - 0.5) < 1e-4

# Film example: fixed cage fraction and two overall conversions.
w, p_low, p_high, thickness = 0.60, 0.75, 0.90, 500.0
caged = int(round(w * n))
cages = copies(CUBE, 8, caged // 8)
q_low, q_high = [(p - w) / (1 - w) for p in (p_low, p_high)]
p_gel = (1 + w) / 2
low = condense(n, cages, p_low)
low_sizes = molecules(n, low)[1]
mean_sim = np.sum(low_sizes.astype(float) ** 2) / n
pool_mean = (1 + q_low) / (1 - 2 * q_low)
mean_formula = 8 * w + (1 - w) * pool_mean
assert abs(mean_sim - mean_formula) < 0.15  # random sampling
assert low_sizes.max() / n < 0.005
# Finite pool molecules are almost all trees below their gel point.
pool_only = condense(n, NO_EDGES, q_low)
pool_rings = len(pool_only) - n + len(molecules(n, pool_only)[1])
assert pool_rings < 20

free_sim = largest_share(n, condense(n, NO_EDGES, p_low))
high = condense(n, cages, p_high)
labels, high_sizes = molecules(n, high)
high_sim = high_sizes.max() / n
full_sim = largest_share(n, condense(n, cages, 1.0))
assert abs(free_sim - gel_share(0, p_low)) < 0.005
assert abs(high_sim - gel_share(w, p_high)) < 0.005
assert abs(full_sim - (1 - w)) < 0.001

# Neglected effects: opened cages and small rings in the pool.
cage_number, pool_number = w / 8, 1 - w
opened_one = copies(CUBE, 8, caged // 8, opened=1)
opened_two = copies(CUBE, 8, caged // 8, opened=2)
ring_count = (n - caged) // 8
small_rings = np.vstack([cages, copies(SQUARE, 4, ring_count, start=caged)])
gel_one = gel_conversion([(cage_number, 2), (pool_number, 3)])
gel_two = gel_conversion([(cage_number, 4), (pool_number, 3)])
gel_rings = gel_conversion([(pool_number / 2, 3), (pool_number / 8, 4)])
for locked, threshold in ((cages, p_gel), (opened_one, gel_one),
                          (opened_two, gel_two), (small_rings, gel_rings)):
    assert largest_share(n, condense(n, locked, threshold - 0.02)) < 0.02
    assert largest_share(n, condense(n, locked, threshold + 0.02)) > 0.06
two_low_sim = largest_share(n, condense(n, opened_two, p_low))
assert two_low_sim > 0.05

# Unequal reactivity, equilibrium weights: every bond already on a silicon
# disfavours the next by a factor rho (second bond rho, third bond rho**2).
rho = 0.5
bond_counts = np.arange(4)


def bond_distribution(x):
    weights = (np.array([1, 3, 3, 1]) * x ** bond_counts
               * rho ** (bond_counts * (bond_counts - 1) / 2))
    return weights / weights.sum()


x_gel = rho ** -1.5
q_unequal = bond_distribution(x_gel) @ bond_counts / 3
gel_unequal = w + (1 - w) * q_unequal
unequal_shares = []
for factor in (1 / 1.3, 1.3):
    bonds = rng.choice(4, size=n - caged, p=bond_distribution(factor * x_gel))
    active = np.repeat(np.arange(caged, n), bonds)
    unequal_shares.append(largest_share(n, pair_sites(cages, active)))
assert unequal_shares[0] < 0.02 and unequal_shares[1] > 0.06

# Unreacted SiOH adds OH in place of half a bridging oxygen.
H, C, O, SI = (MASSES[z] for z in (1, 6, 8, 14))
unit_mass = SI + C + 3 * H + 1.5 * O
site_extra = H + O / 2
high_degree = np.bincount(high.ravel(), minlength=n)
silicon_mass = unit_mass + site_extra * (3 - high_degree)
in_gel = labels == high_sizes.argmax()
gel_mass_share = silicon_mass[in_gel].sum() / silicon_mass.sum()
assert high_sim < gel_mass_share < high_sim + 0.05

gel_high = gel_share(w, p_high)
print(f"T8 bridges: {len(CUBE)}; sites used: {cage_degree.sum()} of 24")
print(f"T8 conversion: {cage_conversion:.3f}; independent rings: {cage_rings}")
print(f"Methyl T8 molar mass: {8 * unit_mass:.1f} g/mol")
print(f"Silicon atoms in each simulation: {n}")
print(f"p=1, cages only: largest molecule {cage_sizes.max()} Si")
print(f"p=1, random network: largest share {network_sizes.max() / n:.4f}")
print(f"Rings per Si, cages only: {rings_cages:.4f}")
print(f"Rings per Si, random network: {rings_network:.4f}")
print(f"Film: cage fraction w {w:.2f}; thickness {thickness:.0f} nm")
print(f"Gel conversion without cages: {gel_conversion([(1, 3)]):.3f}")
print(f"Gel conversion with intact cages: {p_gel:.3f}")
print(f"Lower overall conversion: {p_low:.2f}; pool q: {q_low:.3f}")
print(f"Gel share there without cages, formula: {gel_share(0, p_low):.4f}")
print(f"Gel share there without cages, simulation: {free_sim:.4f}")
print(f"Gel share there with cages, formula: {gel_share(w, p_low):.4f}")
print(f"Largest molecule there with cages: {low_sizes.max()} Si")
print(f"Si-weighted mean size of pool, formula: {pool_mean:.2f} Si")
print(f"Si-weighted mean size of mixture, formula: {mean_formula:.2f} Si")
print(f"Si-weighted mean size of mixture, simulation: {mean_sim:.2f} Si")
print(f"Rings in pool-only simulation at same q: {pool_rings}")
print(f"Higher overall conversion: {p_high:.2f}; pool q: {q_high:.3f}")
print(f"Finite-branch chance u there: {(1 - q_high) / q_high:.4f}")
print(f"Gel share there, formula: {gel_high:.4f}")
print(f"Gel share there, simulation: {high_sim:.4f}")
print(f"Silicon share outside the gel there: {1 - gel_high:.4f}")
print(f"Equivalent gel thickness: {thickness * gel_high:.0f} nm")
print(f"Gel share at p=1, formula: {gel_share(w, 1.0):.4f}")
print(f"Gel share at p=1, simulation: {full_sim:.4f}")
print(f"Gel conversion, one bridge opened per cage: {gel_one:.3f}")
print(f"Gel conversion, two bridges opened per cage: {gel_two:.3f}")
print(f"Gel share at p={p_low:.2f}, two opened, simulation: {two_low_sim:.2f}")
print(f"Gel conversion, half of pool in four-rings: {gel_rings:.3f}")
print(f"Unequal reactivity: rho {rho:.2f}; x at gel point {x_gel:.3f}")
print(f"Unequal reactivity: pool q at gel point {q_unequal:.3f}")
print(f"Unequal reactivity: overall gel conversion {gel_unequal:.3f}")
print(f"Mass per condensed methyl Si unit: {unit_mass:.2f} g/mol")
print(f"Extra mass per unreacted site: {site_extra:.2f} g/mol")
print(f"Gel mass share at p={p_high:.2f}, simulation: {gel_mass_share:.3f}")
print(f"Thickness from mass share: {thickness * gel_mass_share:.0f} nm")
print("checks complete")
```

Printed output:

```
T8 bridges: 12; sites used: 24 of 24
T8 conversion: 1.000; independent rings: 5
Methyl T8 molar mass: 536.9 g/mol
Silicon atoms in each simulation: 400000
p=1, cages only: largest molecule 8 Si
p=1, random network: largest share 1.0000
Rings per Si, cages only: 0.6250
Rings per Si, random network: 0.5000
Film: cage fraction w 0.60; thickness 500 nm
Gel conversion without cages: 0.500
Gel conversion with intact cages: 0.800
Lower overall conversion: 0.75; pool q: 0.375
Gel share there without cages, formula: 0.9630
Gel share there without cages, simulation: 0.9630
Gel share there with cages, formula: 0.0000
Largest molecule there with cages: 63 Si
Si-weighted mean size of pool, formula: 5.50 Si
Si-weighted mean size of mixture, formula: 7.00 Si
Si-weighted mean size of mixture, simulation: 6.99 Si
Rings in pool-only simulation at same q: 0
Higher overall conversion: 0.90; pool q: 0.750
Finite-branch chance u there: 0.3333
Gel share there, formula: 0.3852
Gel share there, simulation: 0.3852
Silicon share outside the gel there: 0.6148
Equivalent gel thickness: 193 nm
Gel share at p=1, formula: 0.4000
Gel share at p=1, simulation: 0.4000
Gel conversion, one bridge opened per cage: 0.788
Gel conversion, two bridges opened per cage: 0.727
Gel share at p=0.75, two opened, simulation: 0.44
Gel conversion, half of pool in four-rings: 0.852
Unequal reactivity: rho 0.50; x at gel point 2.828
Unequal reactivity: pool q at gel point 0.562
Unequal reactivity: overall gel conversion 0.825
Mass per condensed methyl Si unit: 67.12 g/mol
Extra mass per unreacted site: 9.01 g/mol
Gel mass share at p=0.90, simulation: 0.405
Thickness from mass share: 202 nm
checks complete
```
